# The Vosko–Wilk–Nusair Correlation Energy and Potential from a Padé Approximant: test program

```python
# Result under test: the Vosko-Wilk-Nusair (VWN) correlation energy per electron.
# With x = sqrt(rs), X(x) = x^2 + b x + c, Q = sqrt(4c - b^2), the Pade model
#   rs d(ec)/d(rs) = A P(x),  P = (1 + b1 x)/(1 + b1 x + b2 x^2 + b3 x^3),
# with ec -> 0 at rs -> infinity, integrates to
#   ec = A { ln(x^2/X) + (2b/Q) T - (b x0/X(x0)) [ln((x-x0)^2/X) + (2(b+2x0)/Q) T] },
# T = atan(Q/(2x+b)), x0 = a real root of the denominator of P,
# and the potential is vc = d(n ec)/dn = ec - (A/3) P.
# Energies in hartree (Ha), lengths in bohr (a0), n = 3/(4 pi rs^3).
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.special import erfc, spherical_jn
from scipy.constants import physical_constants
from pyscf.dft import libxc

mp.mp.dps = 40
HARTREE_EV = physical_constants['Hartree energy in eV'][0]


def pade_coefficients(x0, b, c):
    b3 = -1 / (c * x0)
    return (c - b * x0) * b3, (b - x0) * b3, b3


def pade(x, b1, b2, b3):
    return (1 + b1 * x) / (1 + b1 * x + b2 * x**2 + b3 * x**3)


def pieces(x, x0, b, c):
    """X(x), X(x0), Q, T, first bracket, second bracket of the closed form."""
    x, x0, b, c = [mp.mpf(v) for v in (x, x0, b, c)]
    X, X0 = x**2 + b * x + c, x0**2 + b * x0 + c
    Q = mp.sqrt(4 * c - b**2)
    T = mp.atan(Q / (2 * x + b))
    first = mp.log(x**2 / X) + 2 * b / Q * T
    second = mp.log((x - x0)**2 / X) + 2 * (b + 2 * x0) / Q * T
    return X, X0, Q, T, first, second


def closed_ec(x, A, x0, b, c):
    X, X0, Q, T, first, second = pieces(x, x0, b, c)
    return mp.re(A * (first - b * x0 / X0 * second))


def closed_vc(x, A, x0, b, c):
    return closed_ec(x, A, x0, b, c) - A / 3 * pade(x, *pade_coefficients(x0, b, c))


def quadrature_ec(x, A, b1, b2, b3):
    """Direct integral of the Pade model from infinity, in the variable ln x."""
    f = lambda s: pade(np.exp(s), b1, b2, b3)
    value = quad(f, np.log(x), 25.0, epsabs=1e-13, epsrel=1e-12, limit=300)[0]
    return -2 * A * value


# Published paramagnetic parameters (set fitted to quantum Monte Carlo energies)
A, x0, b, c = [mp.mpf(s) for s in ('0.0310907', '-0.10498', '3.72744', '12.9352')]
vwn = (A, x0, b, c)
b1, b2, b3 = pade_coefficients(x0, b, c)
vwn_pade = [float(v) for v in (b1, b2, b3)]
assert min(vwn_pade) > 0

# Closed form against quadrature: VWN parameters
quad_error = 0.0
for rs in (1e-4, 0.1, 1.0, 4.0, 20.0, 100.0):
    x = np.sqrt(rs)
    diff = abs(quadrature_ec(x, float(A), *vwn_pade) - float(closed_ec(x, *vwn)))
    quad_error = max(quad_error, diff)
assert quad_error < 1e-10

# Same for two other denominators, roots found numerically from b1, b2, b3:
# the first has a complex pair, the second has three real roots (-1, -2, -3)
for coeffs in ((2.0, 3.0, 1.0), (11 / 6, 1.0, 1 / 6)):
    roots = np.roots([coeffs[2], coeffs[1], coeffs[0], 1.0])
    index = max((i for i in range(3) if abs(roots[i].imag) < 1e-9),
                key=lambda i: roots[i].real)
    pair = np.delete(roots, index)
    root = float(roots[index].real)
    b_t, c_t = float(-pair.sum().real), float(pair.prod().real)
    for x in (0.3, 2.0, 7.0):
        diff = quadrature_ec(x, 1.0, *coeffs) - float(closed_ec(x, 1.0, root, b_t, c_t))
        assert abs(diff) < 1e-9

# A numerator 1 + a x different from the denominator leaves a sqrt(rs) term
xs, a_s, p1, p2, p3 = sp.symbols('x a p1 p2 p3', positive=True)
general = (1 + a_s * xs) / (1 + p1 * xs + p2 * xs**2 + p3 * xs**3)
assert sp.simplify(sp.diff(general, xs).subs(xs, 0) - (a_s - p1)) == 0


# Potential against numerical differentiation of n*ec with respect to n
def energy_density(n):
    return n * closed_ec(mp.sqrt(mp.cbrt(3 / (4 * mp.pi * n))), *vwn)


for rs in (0.5, 4, 30):
    n = 3 / (4 * mp.pi * mp.mpf(rs)**3)
    numerical = mp.diff(energy_density, n, h=n * mp.mpf('1e-12'))
    assert abs(numerical - closed_vc(mp.sqrt(rs), *vwn)) < 1e-10

# Energy and potential against the libxc implementation
rs_table = np.array([0.5, 1.0, 2.0, 4.0, 10.0, 20.0])
ec_table = np.array([float(closed_ec(np.sqrt(r), *vwn)) for r in rs_table])
vc_table = np.array([float(closed_vc(np.sqrt(r), *vwn)) for r in rs_table])
exc, vxc = libxc.eval_xc(',LDA_C_VWN', 3 / (4 * np.pi * rs_table**3), spin=0, deriv=1)[:2]
libxc_error = max(np.abs(exc - ec_table).max(), np.abs(vxc[0] - vc_table).max())
assert libxc_error < 2e-7      # allows for rounding of A in its last published digit
assert np.all(vc_table < ec_table) and np.all(ec_table < 0)

# High-density coefficient: integral over the small-q response R(u)
A_exact = (1 - np.log(2)) / np.pi**2
R2_integral = 2 * quad(lambda u: (1 - u * np.arctan2(1, u))**2, 0, np.inf)[0]
assert abs(3 / (2 * np.pi**3) * R2_integral - A_exact) < 1e-8
assert abs(float(A) - A_exact) < 1e-7


def log_panel(low, high, count):
    t, w = np.polynomial.legendre.leggauss(count)
    half = 0.5 * np.log(high / low)
    points = np.exp(np.log(low) + half * (t + 1))
    return points, w * half * points


def ring_slope(rs):
    """rs d(ec)/d(rs) in the full RPA; q in units of kF, frequency = q*vF*u."""
    kF = (9 * np.pi / 4)**(1 / 3) / rs
    u, wu = log_panel(1e-8, 1e6, 400)
    total = 0.0
    for low, high, count in ((1e-7, 2.0, 300), (2.0, 20.0, 80)):
        q, wq = log_panel(low, high, count)
        q = q[:, None]
        ratio = np.log1p(2 * q / ((1 - q / 2)**2 + u**2))
        angles = np.arctan((1 + q / 2) / u) + np.arctan((1 - q / 2) / u)
        R = 0.5 * (1 + (1 + u**2 - q**2 / 4) / (2 * q) * ratio - u * angles)
        y = 4 * R / (np.pi * kF * q**2)
        g = 2 * (y - np.log1p(y)) - y**2 / (1 + y)
        total += wq @ ((q**3 * g) @ wu)
    return 3 * kF**2 / (4 * np.pi) * total


slope_small, slope_larger = ring_slope(1e-4), ring_slope(1e-2)
assert abs(slope_small - A_exact) < 1e-4
# A sqrt(rs) correction would give exponent 0.5; rs*ln(rs) gives nearly 1
exponent = np.log(abs(slope_larger - A_exact) / abs(slope_small - A_exact)) / np.log(100)
assert exponent > 0.75

# High-density expansion of the closed form
X0 = x0**2 + b * x0 + c
Q = mp.sqrt(4 * c - b**2)
T0 = mp.atan(Q / b)
C0 = A * (-mp.log(c) + 2 * b / Q * T0
          - b * x0 / X0 * (mp.log(x0**2 / c) + 2 * (b + 2 * x0) / Q * T0))
x = mp.mpf('1e-5')
linear = (closed_ec(x, *vwn) - A * mp.log(x**2) - C0) / x**2
assert abs(linear / (-A * b2) - 1) < 1e-3

# Low-density expansion of the closed form
k1 = c - b * x0
k3 = -c * x0 - (c - b * x0) * (b - x0)
x = mp.mpf('1e6')
next_term = (x**2 * closed_ec(x, *vwn) + A * k1) * x
assert abs(next_term / (-2 * A * k3 / 3) - 1) < 1e-4
assert abs(closed_vc(x, *vwn) / closed_ec(x, *vwn) - mp.mpf(4) / 3) < 1e-4


def bcc_energy(eta):
    """Ewald energy per electron of a bcc crystal in its background, rs = 1."""
    volume = 4 * np.pi / 3
    a = (2 * volume)**(1 / 3)
    m = np.array(np.meshgrid(*[np.arange(-5, 6)] * 3)).reshape(3, -1).T
    sites = a * np.vstack([m, m + 0.5])
    R = np.linalg.norm(sites, axis=1)
    R = R[R > 1e-9]
    even = m[(m.sum(axis=1) % 2 == 0) & (np.abs(m).sum(axis=1) > 0)]
    G2 = (2 * np.pi / a)**2 * (even**2).sum(axis=1)
    real = np.sum(erfc(eta * R) / R)
    reciprocal = 4 * np.pi / volume * np.sum(np.exp(-G2 / (4 * eta**2)) / G2)
    return 0.5 * (real + reciprocal - 2 * eta / np.sqrt(np.pi) - np.pi / (eta**2 * volume))


crystal = bcc_energy(1.2)
assert abs(crystal - bcc_energy(1.5)) < 1e-8
exchange = -3 / (4 * np.pi) * (9 * np.pi / 4)**(1 / 3)
# Exchange-hole integral; the cut at t = 200 omits a tail of about 6e-6
hole = quad(lambda t: spherical_jn(1, t)**2 / t, 0, 200, limit=1000)[0]
kF1 = (9 * np.pi / 4)**(1 / 3)
n1 = 3 / (4 * np.pi)
assert abs(-9 * np.pi * n1 / kF1**2 * hole - exchange) < 5e-5

# Worked example
rs = 4.0
x = np.sqrt(rs)
X, X0, Q, T, first, second = pieces(x, x0, b, c)
P = pade(x, b1, b2, b3)
ec, vc = closed_ec(x, *vwn), closed_vc(x, *vwn)


def show(label, value, unit='', digits=6):
    print(f"{label} = {float(value):.{digits}f} {unit}".rstrip())


show('A (published)', A, 'Ha', 7)
show('A exact, (1-ln2)/pi^2', A_exact, 'Ha', 8)
show('x0', x0, '', 5)
show('b', b, '', 5)
show('c', c, '', 4)
show('b1', b1)
show('b2', b2)
show('b3', b3)
show('integral of R^2 over all u', R2_integral)
show('RPA slope rs*dec/drs at rs=1e-4', slope_small, 'Ha', 7)
show('RPA slope rs*dec/drs at rs=1e-2', slope_larger, 'Ha', 7)
show('exponent of slope correction', exponent, '', 3)
print('Example:')
show('rs', rs, '', 1)
show('x', x, '', 1)
show('density n', 3 / (4 * np.pi * rs**3), 'a0^-3', 7)
show('X(x)', X)
show('X(x0)', X0)
show('Q', Q)
show('T = atan(Q/(2x+b))', T, 'rad')
show('ln(x^2/X)', mp.log(x**2 / X))
show('(2b/Q) T', 2 * b / Q * T)
show('first bracket', first)
show('ln((x-x0)^2/X)', mp.log((x - x0)**2 / X))
show('(2(b+2x0)/Q) T', 2 * (b + 2 * x0) / Q * T)
show('second bracket', second)
show('b x0/X(x0)', b * x0 / X0)
show('P(x)', P)
show('A P/3', A * P / 3, 'Ha')
show('ec', ec, 'Ha')
show('vc', vc, 'Ha')
show('ec', ec * HARTREE_EV, 'eV', 4)
show('vc', vc * HARTREE_EV, 'eV', 4)
print('rs, ec (Ha), vc (Ha):')
for r, e, v in zip(rs_table, ec_table, vc_table):
    print(f"{r:5.1f} {e:10.6f} {v:10.6f}")
print('Limits:')
show('C0', C0, 'Ha')
show('VWN coefficient of 1/rs', -A * k1, 'Ha')
show('VWN coefficient of rs^(-3/2)', -2 * A * k3 / 3, 'Ha')
show('bcc electrostatic coefficient of 1/rs', crystal, 'Ha')
show('exchange coefficient of 1/rs', exchange, 'Ha')
show('crystal minus exchange', crystal - exchange, 'Ha')
print(f"largest closed form - quadrature = {quad_error:.0e} Ha")
print(f"largest difference from libxc = {libxc_error:.0e} Ha")
print('all good')
```

Printed output:

```
A (published) = 0.0310907 Ha
A exact, (1-ln2)/pi^2 = 0.03109069 Ha
x0 = -0.10498
b = 3.72744
c = 12.9352
b1 = 9.813786
b2 = 2.822236
b3 = 0.736411
integral of R^2 over all u = 0.642671
RPA slope rs*dec/drs at rs=1e-4 = 0.0310877 Ha
RPA slope rs*dec/drs at rs=1e-2 = 0.0309206 Ha
exponent of slope correction = 0.881
Example:
rs = 4.0
x = 2.0
density n = 0.0037302 a0^-3
X(x) = 24.390080
X(x0) = 12.554914
Q = 6.151991
T = atan(Q/(2x+b)) = 0.672372 rad
ln(x^2/X) = -1.807882
(2b/Q) T = 0.814770
first bracket = -0.993113
ln((x-x0)^2/X) = -1.705565
(2(b+2x0)/Q) T = 0.768875
second bracket = -0.936690
b x0/X(x0) = -0.031168
P(x) = 0.545590
A P/3 = 0.005654 Ha
ec = -0.031784 Ha
vc = -0.037439 Ha
ec = -0.8649 eV
vc = -1.0188 eV
rs, ec (Ha), vc (Ha):
  0.5  -0.077063  -0.085624
  1.0  -0.060019  -0.067816
  2.0  -0.044783  -0.051604
  4.0  -0.031784  -0.037439
 10.0  -0.018545  -0.022518
 20.0  -0.011548  -0.014330
Limits:
C0 = -0.046646 Ha
VWN coefficient of 1/rs = -0.414330 Ha
VWN coefficient of rs^(-3/2) = 1.030446 Ha
bcc electrostatic coefficient of 1/rs = -0.895929 Ha
exchange coefficient of 1/rs = -0.458165 Ha
crystal minus exchange = -0.437764 Ha
largest closed form - quadrature = 7e-18 Ha
largest difference from libxc = 1e-17 Ha
all good
```
